# Drift and Diffusion of a Hopping Ion in an Electric Field

An ion or a charged vacancy in an oxide film spends nearly all its time in a site and now and then hops to a neighbouring one. An electric field makes hops along the force more frequent than hops against it. The particle then drifts, while the randomness of the hops spreads out a group of particles that started together. This problem asks how drift and spreading are related when the field is not weak.

The model is a chain of equivalent sites with spacing $a$. A particle of charge $q$ hops to nearest neighbours in a uniform field $E$, and the positive direction is chosen along the force, so that $qE>0$. The surroundings have one temperature $T$, and $k$ without a subscript is Boltzmann's constant. Hops are memoryless: in a short time $dt$ the particle hops forward with probability $k_+dt$ and backward with probability $k_-dt$, whatever happened before. Particles do not hinder one another. The field enters through

$$x=\frac{qEa}{kT},$$

the energy released per forward hop, in units of the thermal energy.

Let $\langle s\rangle$ be the mean position. The drift velocity $v$ and the diffusivity $D$ are defined by

$$v=\frac{d\langle s\rangle}{dt},\qquad D=\frac12\frac{d}{dt}\left(\langle s^2\rangle-\langle s\rangle^2\right).$$

This $D$ describes spreading along the field while the field is on. It need not equal the zero-field diffusivity.

## (a) How does the field bias the two rates?

**Question.** Without the field the particle has a periodic potential energy $U(s)$, with one well per period and barrier height $W$. Find $k_+/k_-$ for thermally activated hops, and then each rate to first order in the field in the exponent.

**Solution.** The field adds $-qEs$, so the energy becomes $U_E(s)=U(s)-qEs$. Because $U(s+a)=U(s)$,

$$U_E(s+a)=U_E(s)-qEa.$$

Each well is therefore a copy of the one before it, lowered by $qEa$. Let $s_0$ be the bottom of a well and $s^*$ the top of the barrier on its forward side. The forward barrier is

$$B_+=U_E(s^*)-U_E(s_0).$$

The reverse hop starts at $s_0+a$ and crosses the same top:

$$B_-=U_E(s^*)-U_E(s_0+a)=B_++qEa.$$

An activated rate is a prefactor times $\exp(-B/kT)$. The prefactor depends on the shape of the starting well and of the barrier top. Both hops have the same well shape and the same top, so they share one prefactor, which cancels:

$$\frac{k_+}{k_-}=e^{(B_--B_+)/kT}=e^{x}.$$

This holds for any barrier shape, as long as the wells and barriers survive the tilt.

For the separate rates, let the zero-field barrier top lie a distance $\theta a$ beyond the well, with $0<\theta<1$. The field also shifts the stationary points slightly, but the energy is flat there, so the shift changes the barrier only at second order. To first order, then, $B_+=W-\theta qEa$ and $B_-=W+(1-\theta)qEa$. With $k_0$ the zero-field rate in each direction, taken as independent of field,

$$k_+=k_0e^{\theta x},\qquad k_-=k_0e^{-(1-\theta)x}.$$

Their ratio is again $e^x$. The position of the barrier top affects how fast the hops are, but not the balance between them.

## (b) What is the drift velocity?

**Question.** Write the equation for the probability $P_n(t)$ of finding the particle at site $n$, and obtain $v$ from it.

**Solution.** Site $n$ gains probability from its two neighbours and loses it by hops in both directions:

$$\frac{dP_n}{dt}=k_+P_{n-1}+k_-P_{n+1}-(k_++k_-)P_n.$$

Multiply by $n$ and sum over an infinite chain. In the first gain term put $m=n-1$, and in the second $m=n+1$:

$$\sum_n nP_{n-1}=\sum_m(m+1)P_m=\langle n\rangle+1,$$

$$\sum_n nP_{n+1}=\sum_m(m-1)P_m=\langle n\rangle-1.$$

Hence

$$\frac{d\langle n\rangle}{dt}=k_+(\langle n\rangle+1)+k_-(\langle n\rangle-1)-(k_++k_-)\langle n\rangle=k_+-k_-.$$

Position is $s=na$, so

$$v=a(k_+-k_-).$$

## (c) What is the diffusivity in the field?

**Question.** Find $D$ from the second moment.

**Solution.** Multiply the same equation by $n^2$ and sum. The shifted sums are

$$\sum_n n^2P_{n-1}=\langle(n+1)^2\rangle=\langle n^2\rangle+2\langle n\rangle+1,$$

$$\sum_n n^2P_{n+1}=\langle(n-1)^2\rangle=\langle n^2\rangle-2\langle n\rangle+1.$$

The terms in $\langle n^2\rangle$ cancel against the loss term, which leaves

$$\frac{d\langle n^2\rangle}{dt}=2\langle n\rangle(k_+-k_-)+k_++k_-.$$

The square of the mean grows as

$$\frac{d\langle n\rangle^2}{dt}=2\langle n\rangle\frac{d\langle n\rangle}{dt}=2\langle n\rangle(k_+-k_-).$$

Subtraction removes the part due to the motion of the centre, and the variance grows at the rate $k_++k_-$. With the factor $a^2$ from $s=na$ and the factor $\tfrac12$ from the definition of $D$,

$$D=\frac{a^2}{2}(k_++k_-).$$

Forward and backward hops oppose each other in the drift, but both add to the spreading.

## (d) How are drift and diffusion related?

**Question.** Express $v/D$ through $x$, and examine weak and strong fields.

**Solution.** Divide the two results:

$$\frac vD=\frac2a\,\frac{k_+-k_-}{k_++k_-}.$$

Now divide numerator and denominator by $\sqrt{k_+k_-}$. Since $k_+/k_-=e^x$, we have $\sqrt{k_+/k_-}=e^{x/2}$ and $\sqrt{k_-/k_+}=e^{-x/2}$, so

$$\frac vD=\frac2a\,\frac{e^{x/2}-e^{-x/2}}{e^{x/2}+e^{-x/2}}=\frac2a\tanh\left(\frac{qEa}{2kT}\right).$$

The barrier height, the prefactor and $\theta$ have all dropped out. This rests on memoryless hops, which need $W\gg kT$. For overdamped motion in a cosine-shaped $U$, at the $x$ and $T$ of part (f), the ratio matches the formula at $W=1$ eV but lies 2% above it at $W=0.15$ eV and 13% above it at $W=0.07$ eV.

For weak fields use $\tanh u=u-u^3/3+\dots$ with $u=x/2$:

$$\frac vD=\frac2a\left(\frac x2-\frac{x^3}{24}+\dots\right)=\frac{qE}{kT}\left(1-\frac{x^2}{12}+\dots\right).$$

The leading term is the Einstein relation, $v/D=qE/kT$. It requires $x\ll1$: the energy released per hop must be small compared with $kT$.

For strong fields $\tanh(x/2)\to1$ and $v/D\to2/a$. Backward hops have then died out, and the number of forward hops in a time $t$ is a Poisson number, with mean and variance both equal to $k_+t$. Thus $v=ak_+$ and $D=a^2k_+/2$. Drift and spreading grow together, and their ratio is set by the hop length alone.

## (e) Does anything of the Einstein relation survive at strong field?

**Question.** Compare the slope $dv/d(qE)$ with $D/kT$, using the rates of part (a).

**Solution.** Differentiating the rates gives $dk_+/dx=\theta k_+$ and $dk_-/dx=-(1-\theta)k_-$, so

$$\frac{dv}{dx}=a\left[\theta k_++(1-\theta)k_-\right].$$

Since $dx/d(qE)=a/kT$,

$$kT\frac{dv}{d(qE)}=a^2\left[\theta k_++(1-\theta)k_-\right].$$

Divide by $D$, and write $2\theta=1+(2\theta-1)$ and $2(1-\theta)=1-(2\theta-1)$:

$$\frac{kT}{D}\frac{dv}{d(qE)}=\frac{2\theta k_++2(1-\theta)k_-}{k_++k_-}=1+(2\theta-1)\tanh\frac x2.$$

For a central barrier top, $\theta=\tfrac12$, the right side is 1 at every field for these rates. The Einstein relation then holds for a small change of velocity about the driven state, though not for the total velocity. The second-order change of the barrier, neglected in part (a), spoils this slightly: a cosine-shaped $U$ with $W=1$ eV at 400 K gives 0.989 at $x=2$. For an off-centre top it fails: with $\theta=0.6$ and $x=2$ the right side is 1.15.

## (f) What does this mean for a vacancy in a TiO2 film?

**Question.** A doubly charged oxygen vacancy, $q=+2e$, crosses a 10 nm film at 400 K in a field of 1 MV/cm. Take $a=0.30$ nm, $W=1.0$ eV, a prefactor of $10^{13}$ per second and $\theta=\tfrac12$. Find $v$, $D$ and $v/D$, and judge the Einstein relation.

**Solution.** The field is 0.1 V/nm, so a forward hop releases

$$qEa=2\times0.1\times0.30\ \text{eV}=0.060\ \text{eV}.$$

With $kT=0.03447$ eV this gives $x=1.741$, which is not small. The zero-field rate is $k_0=10^{13}e^{-W/kT}=2.515$ per second in each direction. The field changes it to

$$k_+=2.515\,e^{0.870}=6.005\ \text{s}^{-1},\qquad k_-=2.515\,e^{-0.870}=1.053\ \text{s}^{-1}.$$

Therefore

$$v=0.30\,(6.005-1.053)=1.486\ \text{nm/s},$$

$$D=\frac{0.30^2}{2}(6.005+1.053)=0.3176\ \text{nm}^2/\text{s}.$$

In other units $D=3.18\times10^{-15}$ cm²/s. The ratio follows from the formula without the rates:

$$\frac vD=\frac{2}{0.30}\times0.7015=4.68\ \text{nm}^{-1}=4.68\times10^{7}\ \text{cm}^{-1}.$$

The Einstein relation would give $1.741/0.30=5.80$ per nm, which is 24% above the model's value.

The error shows in the width of a packet. Let vacancies start at one point and drift a mean distance $L=10$ nm, with the film's boundaries ignored. This takes $L/v=6.7$ s, and the standard deviation is then

$$\sqrt{2D\frac Lv}=\sqrt{\frac{2L}{v/D}}=2.07\ \text{nm}.$$

For the same mean displacement, the Einstein ratio gives 1.86 nm, a packet that is too narrow.

The sign of the error depends on which diffusivity is used. At zero field $D_0=a^2k_0=0.2264$ nm²/s. Inserting it into the Einstein relation predicts $v=5.80\times0.2264=1.31$ nm/s, about 12% below 1.486 nm/s. Inserting the diffusivity in the field predicts $5.80\times0.3176=1.84$ nm/s, which is too high. With $\theta=\tfrac12$ the rates show why. The velocity $v=2ak_0\sinh(x/2)$ exceeds its linear law $ak_0x$ by the factor $\sinh(x/2)/(x/2)$, so $D_0$ predicts too little. The diffusivity $D=a^2k_0\cosh(x/2)$ exceeds $D_0$ by the factor $\cosh(x/2)$, which is larger still because $\tanh u<u$ for $u>0$, so $D$ predicts too much.

At other fields, with everything else fixed:

| $E$ (MV/cm) | $x$ | $v/D$ (nm⁻¹) | $qE/kT$ (nm⁻¹) |
|---:|---:|---:|---:|
| 0.01 | 0.017 | 0.058 | 0.058 |
| 0.10 | 0.174 | 0.579 | 0.580 |
| 0.50 | 0.870 | 2.73 | 2.90 |
| 1.00 | 1.741 | 4.68 | 5.80 |
| 2.00 | 3.481 | 6.27 | 11.60 |

At 2 MV/cm the ratio is already close to its ceiling, $2/a=6.67$ per nm. The Einstein value is 10% too high when $(x/2)/\tanh(x/2)=1.1$. Solved numerically, this gives $x=1.106$, or 0.64 MV/cm here.

## (g) Which assumptions does the hyperbolic tangent need?

**Question.** Find $v/D$ when hops come at fixed intervals, and when low and very high barriers alternate along the chain.

**Solution.** First let exactly one hop occur per interval $\tau$, with forward and backward probabilities in the ratio $p_+/p_-=e^x$. The mean step is $am$, where $m=p_+-p_-=\tanh(x/2)$. The squared step is $a^2$ in either direction, so the variance per step is $a^2(1-m^2)$. Hence $v=am/\tau$, $D=a^2(1-m^2)/2\tau$, and with $1-\tanh^2u=1/\cosh^2u$,

$$\frac vD=\frac{2m}{a(1-m^2)}=\frac2a\sinh\frac x2\cosh\frac x2=\frac{\sinh x}{a}.$$

For the example this is 9.21 per nm, about twice the memoryless result. Random waiting times contribute to the spreading, and a regular clock removes that contribution. At small $x$ both laws reduce to $x/a$, so the weak-field relation cannot tell them apart.

Now let the hops be memoryless again, but let the barriers alternate, with $\theta=\tfrac12$ for each. Call the two sites joined by a low barrier A and B, with B on the forward side. If hops between them are much faster than all others, they reach local equilibrium, $p_B/p_A=e^x$. The pair is left forward from B, at a rate proportional to $p_Be^{x/2}$, and backward from A, at a rate proportional to $p_Ae^{-x/2}$. The ratio of these rates is

$$\frac{p_B}{p_A}\,e^{x}=e^{2x}.$$

The pair thus acts as one site in a chain of spacing $2a$, with bias $2x$. The result of part (d) becomes

$$\frac vD=\frac{2}{2a}\tanh\frac{2x}{2}=\frac{\tanh x}{a}.$$

Its weak-field limit is again $x/a$, but its ceiling is $1/a$, half the former one. For the example it gives 3.13 per nm. Beyond weak fields the ratio therefore depends on whether the barriers are equal, even when the sites are equally spaced.

## (h) How far can the numbers be trusted for a real film?

**Question.** Estimate the effects left out of part (f).

**Solution.** Thin TiO2 films are used in resistive-switching devices, in which oxygen vacancies move under fields of this order. The inputs are rough typical values, and the barrier matters most for the speed: a change of 0.1 eV alters both rates by a factor $e^{0.1/0.03447}\approx18$. The ratio $v/D$ does not feel such a change if it is the same at all sites. Real films break that condition, since crystals offer several kinds of hop and disordered films a range of barriers. As one simple example, let the barriers alternate with a difference of 0.1 eV. The equation for $P_n$, now with rates that differ from one barrier to the next and solved numerically on a long chain with a matrix exponential, then gives 3.35 per nm from the growth of mean and variance. That is 28% below the uniform chain, a larger shift than the error of the Einstein relation. It is not an upper limit: in a long chain with barriers drawn at random from a uniform range 0.2 eV wide, the ratio falls to about 2 per nm.

The chain also puts the whole hop length along the field. In a crystal most hops run at an angle to it, and the projection of a hop on the field sets its energy drop. On the oxygen sublattice of rutile, with neighbour distances of 0.25 to 0.30 nm and equal barriers with central tops assumed, $v/D$ lies between 5.0 and 5.5 per nm, depending on the field direction and on which hops are allowed. The Einstein value is then 6 to 15% too high instead of 24%.

The field is half of a rough breakdown strength of 2 MV/cm, so the last row of the table lies at the edge of use. Space charge makes the field uneven. For $n=10^{18}$ uncompensated vacancies per cm³ and a rough relative permittivity $\varepsilon_r=40$, Gauss's law gives a field change across the film of

$$\Delta E=\frac{qnL}{\varepsilon_0\varepsilon_r}=0.09\ \text{MV/cm}.$$

With the mean field held at 1 MV/cm, the formula of part (d), evaluated at the local field, runs from 4.54 to 4.81 per nm. This leaves out a larger effect, the stretching of a packet whose front lies in a higher field than its rear. The equation for $P_n$ with the graded field includes it: $v/D$, from the growth of mean and variance, falls from 4.54 per nm at the start to 3.84 per nm when the mean has moved 10 nm, 18% below the uniform value, and the standard deviation is then 2.19 nm instead of 2.07 nm. The field change is proportional to $n$: at $10^{19}$ uncompensated vacancies per cm³ it would be 0.9 MV/cm, and the uniform-field example would no longer apply. Blocking is negligible at this density, with $na^3=2.7\times10^{-5}$ vacancies per hop volume.

Warming by 10 K, at fixed field, nearly doubles $v$ (a factor 1.97) but lowers $v/D$ by only 1.6%. Joule heating during switching can be far larger: at 800 K the same field gives $x=0.87$, a ratio 42% lower, and an Einstein value only 6% too high. Two further effects multiply both rates by a common factor and leave $v/D$ unchanged:

- Tunnelling through the barrier top has the leading Wigner factor $1+(h\nu/kT)^2/24$. With $\nu=10^{13}$ Hz assumed for the barrier top too, it raises both rates by 6%.
- The second-order change of the barrier, neglected in part (a), is $(qEa)^2/(2\pi^2W)=0.18$ meV for a cosine-shaped $U$. It comes from the shifts of well and top, each contributing $(qE)^2/2|U''|$ with $|U''|=2\pi^2W/a^2$. It lowers both rates by 0.5%.

The speed is thus very uncertain here, because both rates contain the factor $e^{-W/kT}$. The ratio $v/D$ does not feel a barrier change common to all sites, and it changes little with a small warming. It is sensitive to differences between barriers: among the effects sized in this part, near 400 K and at the assumed vacancy density, these change it most, followed by the field gradient and the hop geometry.

Numbers in the example were calculated in double precision.
